# Electronegativity equalisation for tetrahedral ML4 molecules: linear solution and stability test: a numerical check

```python
"""Electronegativity equalisation for a tetrahedral molecule ML4.

Energy: E(q) = sum chi_i q_i + 1/2 sum eta_i q_i^2 + sum_{i<j} J_ij q_i q_j,
with sum q_i = Q. q: net charges (e), chi: electronegativities (eV),
eta: hardnesses (eV), J_ij: Coulomb interaction of unit Gaussian charges (eV),
density proportional to exp(-r^2/a^2), a: width (angstrom).
Result under test, with D = eta_L + 3 J_LL + 4 eta_M - 8 J_ML:
  q_L = (chi_M - chi_L + Q (eta_M - J_ML)) / D,   q_M = Q - 4 q_L,
a minimum if and only if D > 0 and eta_L > J_LL.
X = dE/dq_i is common to all atoms; the electron chemical potential is -X.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, simpson
from scipy.linalg import null_space
from scipy.optimize import minimize
from scipy.special import erf
from pyscf import gto, dft

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom

# Round model parameters; only the bond length is close to that of silane
chi_M, chi_L = 4.0, 5.0
eta_M, eta_L = 10.0, 14.0
a_M, a_L = 1.3, 0.9
bond = 1.48
chi = np.array([chi_M] + [chi_L] * 4)
eta = np.array([eta_M] + [eta_L] * 4)
width = np.array([a_M] + [a_L] * 4)
directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def positions(lengths):
    return np.vstack([np.zeros(3), directions * np.reshape(lengths, (-1, 1))])


def pair_coulomb(r, a, b, point=False):
    return COULOMB / r * (1.0 if point else erf(r / np.hypot(a, b)))


def hardness_matrix(xyz, hardness, point=False):
    matrix = np.diag(hardness).astype(float)
    for i in range(5):
        for j in range(i):
            r = np.linalg.norm(xyz[i] - xyz[j])
            matrix[i, j] = matrix[j, i] = pair_coulomb(r, width[i], width[j], point)
    return matrix


def equalise(matrix, total=0.0):
    """Solve the bordered linear system for charges and common X."""
    bordered = np.zeros((6, 6))
    bordered[:5, :5] = matrix
    bordered[:5, 5] = -1.0
    bordered[5, :5] = 1.0
    solution = np.linalg.solve(bordered, np.append(-chi, total))
    return solution[:5], solution[5]


def energy(q, xyz, point=False):
    """Explicit atom and pair sum: tests the matrix assembly, not the shared pair_coulomb."""
    value = sum(chi[i] * q[i] + 0.5 * eta[i] * q[i] ** 2 for i in range(5))
    for i in range(5):
        for j in range(i + 1, 5):
            r = np.linalg.norm(xyz[i] - xyz[j])
            value += q[i] * q[j] * pair_coulomb(r, width[i], width[j], point)
    return value


def potentials(q, xyz, point=False, step=1e-3):
    """dE/dq_i by central differences of the pair-sum energy."""
    return np.array([(energy(q + step * u, xyz, point) - energy(q - step * u, xyz, point))
                     / (2 * step) for u in np.eye(5)])


def gaussian_quadrature(separation, a, b):
    """Coulomb interaction from shell potentials and real-space integration."""
    r = np.linspace(1e-6, 12.0, 6001)
    rho = np.exp(-(r / a) ** 2) / (np.pi ** 1.5 * a ** 3)
    inside = cumulative_trapezoid(4 * np.pi * r ** 2 * rho, r, initial=0)
    outer = cumulative_trapezoid(4 * np.pi * r * rho, r, initial=0)
    potential = COULOMB * (inside / r + outer[-1] - outer)
    x, w = np.polynomial.legendre.leggauss(60)
    dist2 = r[:, None] ** 2 + separation ** 2 - 2 * separation * r[:, None] * x
    other = np.exp(-dist2 / b ** 2) @ w / (np.pi ** 1.5 * b ** 3)
    return simpson(2 * np.pi * r ** 2 * potential * other, x=r)


# Geometry and screened interactions
xyz = positions([bond] * 4)
R_LL = np.linalg.norm(xyz[1] - xyz[2])
assert abs(R_LL - np.sqrt(8 / 3) * bond) < 1e-12
J_ML = pair_coulomb(bond, a_M, a_L)
J_LL = pair_coulomb(R_LL, a_L, a_L)
self_M = COULOMB * np.sqrt(2 / np.pi) / a_M
self_L = COULOMB * np.sqrt(2 / np.pi) / a_L
for formula, args in [(J_ML, (bond, a_M, a_L)), (J_LL, (R_LL, a_L, a_L)),
                      (self_M, (0.0, a_M, a_M)), (self_L, (0.0, a_L, a_L))]:
    assert abs(formula - gaussian_quadrature(*args)) < 1e-3   # radial grid error
assert eta_M >= self_M and eta_L >= self_L

# Linear solution: conservation, equal potentials, symmetry
J = hardness_matrix(xyz, eta)
q, X = equalise(J)
pot = potentials(q, xyz)
charge_error = abs(q.sum())
potential_spread = np.ptp(pot)
ligand_spread = np.ptp(q[1:])
assert charge_error < 1e-12 and ligand_spread < 1e-12
assert potential_spread < 1e-9 and np.max(abs(pot - X)) < 1e-9

# Direct minimisation from an unsymmetrical start
found = minimize(lambda p: energy(np.append(-p.sum(), p), xyz),
                 np.array([0.4, -0.3, 0.1, -0.6]))
assert np.max(abs(found.x - q[1:])) < 1e-5   # finite-difference gradients

# Closed forms, including charged molecules
D = eta_L + 3 * J_LL + 4 * eta_M - 8 * J_ML
energies = {}
for total in (-1.0, 0.0, 1.0):
    q_t, X_t = equalise(J, total)
    q_formula = (chi_M - chi_L + total * (eta_M - J_ML)) / D
    X_formula = chi_M + eta_M * total - 4 * (eta_M - J_ML) * q_formula
    assert np.allclose(q_t, [total - 4 * q_formula] + [q_formula] * 4, atol=1e-11)
    assert abs(X_t - X_formula) < 1e-10
    energies[total] = energy(q_t, xyz)
E_min = -2 * (chi_L - chi_M) ** 2 / D
assert abs(energies[0.0] - E_min) < 1e-10
molecular_hardness = eta_M - 4 * (eta_M - J_ML) ** 2 / D
assert abs(energies[1.0] + energies[-1.0] - 2 * energies[0.0] - molecular_hardness) < 1e-9

# Curvature in the space of charge transfers
neutral = null_space(np.ones((1, 5)))


def curvatures(matrix):
    return np.linalg.eigvalsh(neutral.T @ matrix @ neutral)


modes = curvatures(J)
assert np.allclose(modes, np.sort([D / 5] + [eta_L - J_LL] * 3), atol=1e-10)
assert modes[0] > 0
eta_critical = (8 * J_ML - eta_L - 3 * J_LL) / 4
for shift in (-0.01, 0.01):
    trial = np.array([eta_critical + shift] + [eta_L] * 4)
    assert np.sign(curvatures(hardness_matrix(xyz, trial))[0]) == np.sign(shift)

# Point charges: the three usual checks pass at a saddle point
J_point = hardness_matrix(xyz, eta, point=True)
q_point, X_point = equalise(J_point)
point_spread = np.ptp(potentials(q_point, xyz, point=True))
assert abs(q_point.sum()) < 1e-11 and np.ptp(q_point[1:]) < 1e-11
assert point_spread < 1e-9
D_point = eta_L + 4 * eta_M + COULOMB * (3 / R_LL - 8 / bond)
breathing = np.array([-4.0, 1, 1, 1, 1])
delta = 0.1
energy_change = (energy(q_point + delta * breathing, xyz, True)
                 - energy(q_point, xyz, True))
assert abs(energy_change - 2 * D_point * delta ** 2) < 1e-10
assert energy_change < 0 and q_point[1] * q[1] < 0

# Sensitivity, dissociation and zero-point stretching
q_soft = equalise(hardness_matrix(xyz, np.array([eta_M - 0.5] + [eta_L] * 4)))[0][1]
q_hard = equalise(hardness_matrix(xyz, np.array([eta_M + 0.5] + [eta_L] * 4)))[0][1]
q_far = equalise(hardness_matrix(positions([1e7] * 4), eta))[0][1]
assert abs(q_far - (chi_M - chi_L) / (eta_L + 4 * eta_M)) < 1e-6
wavenumber, temperature = 2200.0, 300.0       # rough Si-H stretch (1/cm), K
mass = 1.008 * 28.086 / (1.008 + 28.086) * const.atomic_mass
omega = 2 * np.pi * const.c * 100 * wavenumber
zero_point = np.sqrt(const.hbar / (2 * mass * omega)) * 1e10
quantum_ratio = const.hbar * omega / (const.k * temperature)
q_stretch, _ = equalise(hardness_matrix(positions([bond + zero_point] + [bond] * 3), eta))
assert abs(q_stretch.sum()) < 1e-12 and np.ptp(q_stretch[2:]) < 1e-12
assert abs(q_stretch[1] - q_stretch[2]) > 1e-4

# Electronic-structure comparison for SiH4
mol = gto.M(atom=[[s, tuple(p)] for s, p in zip(["Si", "H", "H", "H", "H"], xyz)],
            basis="def2-tzvp", unit="Angstrom", verbose=0)
mf = dft.RKS(mol)
mf.xc = "PBE0"
mf.kernel()
assert mf.converged
dm = mf.make_rdm1()
mulliken = mf.mulliken_pop(verbose=0)[1]
assert abs(mulliken.sum()) < 1e-6
electron_xyz = np.einsum("ij,ji->", mol.intor("int1e_rrr")[5], dm)
points = mf.grids.coords
rho = dft.numint.eval_rho(mol, dft.numint.eval_ao(mol, points), dm)
grid_xyz = np.sum(mf.grids.weights * rho * np.prod(points, axis=1))
assert abs(grid_xyz - electron_xyz) < 0.01    # molecular integration grid
octopole = np.sum(mol.atom_charges() * np.prod(mol.atom_coords(), axis=1)) - electron_xyz
q_octopole = octopole / (4 * (bond / BOHR / np.sqrt(3)) ** 3)

print(f"Coulomb constant k = {COULOMB:.4f} eV angstrom")
print(f"chi_M, chi_L = {chi_M:.1f}, {chi_L:.1f} eV")
print(f"eta_M, eta_L = {eta_M:.1f}, {eta_L:.1f} eV")
print(f"widths a_M, a_L = {a_M:.1f}, {a_L:.1f} angstrom")
print(f"bond length R = {bond:.2f} angstrom")
print(f"ligand-ligand distance = {R_LL:.4f} angstrom")
print(f"J_ML = {J_ML:.4f} eV")
print(f"J_LL = {J_LL:.4f} eV")
print(f"Gaussian self-interaction, M and L = {self_M:.3f}, {self_L:.3f} eV")
print(f"D = {D:.4f} eV")
print(f"ligand charge q_L = {q[1]:.5f} e")
print(f"central charge q_M = {q[0]:.5f} e")
print(f"common electronegativity X = {X:.5f} eV")
print(f"electron chemical potential = {-X:.5f} eV")
print(f"equalisation energy = {E_min:.5f} eV")
print(f"equalisation energy = {E_min * const.e * const.N_A / 1000:.2f} kJ/mol")
print(f"molecular hardness dX/dQ = {molecular_hardness:.4f} eV")
print(f"charge conservation error = {charge_error:.1e} e")
print(f"spread of atomic potentials = {potential_spread:.1e} eV")
print(f"spread of ligand charges = {ligand_spread:.1e} e")
print(f"breathing curvature D/5 = {D / 5:.4f} eV")
print(f"ligand-transfer curvature = {eta_L - J_LL:.4f} eV (three modes)")
print(f"critical eta_M for stability = {eta_critical:.4f} eV")
print(f"point charges: D = {D_point:.4f} eV")
print(f"point charges: q_L, q_M = {q_point[1]:.4f}, {q_point[0]:.4f} e")
print(f"point charges: common X = {X_point:.4f} eV")
print(f"point charges: potential spread = {point_spread:.1e} eV")
print(f"point charges: breathing step = {delta:.1f} e per ligand")
print(f"point charges: energy change for step = {energy_change:.4f} eV")
print(f"q_L at eta_M = {eta_M - 0.5:.1f} eV: {q_soft:.4f} e")
print(f"q_L at eta_M = {eta_M + 0.5:.1f} eV: {q_hard:.4f} e")
print(f"q_L at infinite separation = {q_far:.5f} e")
print(f"rough stretch wavenumber = {wavenumber:.0f} 1/cm")
print(f"zero-point rms stretch = {zero_point:.4f} angstrom")
print(f"vibrational quantum / kT at {temperature:.0f} K = {quantum_ratio:.2f}")
print(f"one bond stretched: its ligand charge = {q_stretch[1]:.5f} e")
print(f"one bond stretched: other ligand charges = {q_stretch[2]:.5f} e")
print(f"one bond stretched: central charge = {q_stretch[0]:.5f} e")
print(f"SiH4 PBE0/def2-TZVP Mulliken H charge = {mulliken[1:].mean():.4f} e")
print(f"SiH4 PBE0/def2-TZVP xyz moment = {octopole:.4f} e bohr^3")
print(f"SiH4 PBE0/def2-TZVP octopole H charge = {q_octopole:.4f} e")
print("all assertions hold")
```

Output:

```
Coulomb constant k = 14.3996 eV angstrom
chi_M, chi_L = 4.0, 5.0 eV
eta_M, eta_L = 10.0, 14.0 eV
widths a_M, a_L = 1.3, 0.9 angstrom
bond length R = 1.48 angstrom
ligand-ligand distance = 2.4168 angstrom
J_ML = 7.9238 eV
J_LL = 5.9149 eV
Gaussian self-interaction, M and L = 8.838, 12.766 eV
D = 8.3540 eV
ligand charge q_L = -0.11970 e
central charge q_M = 0.47881 e
common electronegativity X = 4.99409 eV
electron chemical potential = -4.99409 eV
equalisation energy = -0.23941 eV
equalisation energy = -23.10 kJ/mol
molecular hardness dX/dQ = 7.9361 eV
charge conservation error = 1.4e-17 e
spread of atomic potentials = 4.2e-14 eV
spread of ligand charges = 1.4e-17 e
breathing curvature D/5 = 1.6708 eV
ligand-transfer curvature = 8.0851 eV (three modes)
critical eta_M for stability = 7.9115 eV
point charges: D = -5.9617 eV
point charges: q_L, q_M = 0.1677, -0.6709 e
point charges: common X = 3.8185 eV
point charges: potential spread = 4.4e-13 eV
point charges: breathing step = 0.1 e per ligand
point charges: energy change for step = -0.1192 eV
q_L at eta_M = 9.5 eV: -0.1574 e
q_L at eta_M = 10.5 eV: -0.0966 e
q_L at infinite separation = -0.01852 e
rough stretch wavenumber = 2200 1/cm
zero-point rms stretch = 0.0887 angstrom
vibrational quantum / kT at 300 K = 10.55
one bond stretched: its ligand charge = -0.11136 e
one bond stretched: other ligand charges = -0.11904 e
one bond stretched: central charge = 0.46848 e
SiH4 PBE0/def2-TZVP Mulliken H charge = -0.0173 e
SiH4 PBE0/def2-TZVP xyz moment = -1.2630 e bohr^3
SiH4 PBE0/def2-TZVP octopole H charge = -0.0750 e
all assertions hold
```
